**Norm loss under an absorbing potential**

For a state obeying iħ ∂ψ/∂t = (H − iW)ψ, with H and W Hermitian, the squared norm N = ⟨ψ|ψ⟩ changes at the rate −(2/ħ)⟨ψ|W|ψ⟩, where the expectation is not divided by N. The program asserts the time-integrated law for small matrices with time-dependent H and W, including a non-Hermitian W, for which the real part of the expectation counts. It then propagates a 5 eV electron packet into an absorber and asserts that the slope of N, the integrated loss and the current through the absorber's front plane agree with the derived formulas. The surviving norm, 1.17 × 10⁻⁴, is asserted to match the packet-averaged stationary reflection within 5%. One Crank–Nicolson step of 0.2 fs is asserted to satisfy its midpoint balance. The output shows that this step still loses only 0.045 of norm where the matrix exponential loses 0.070. The last lines size effects left out of the example, such as the pull of the silicon surface and the wafer field.

## Check in Python

```python
"""
Result under test: if i*hbar*dpsi/dt = (H - i*W) psi with H, W Hermitian,
then N = <psi|psi> obeys dN/dt = -(2/hbar) <psi|W|psi>  (W expectation not
divided by N).  Also tested: integrated and local forms, the role of the
assumptions, and the exact balance of one Crank-Nicolson step.
Symbols: psi wavefunction, H Hamiltonian, W absorber, N squared norm,
rho density, j probability current.  Units: nm, fs, eV.
Example: an electron leaving a silicon wafer and entering an absorber.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm

hbar = const.hbar / const.e * 1e15                       # eV fs
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm

# ---------- small matrices: time-dependent H, non-Hermitian W ----------
rng = np.random.default_rng(4)


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


dim = 4
H0, H1, G = (random_hermitian(dim) for _ in range(3))
B = random_hermitian(dim)
W_positive = B @ B / 4
start = rng.normal(size=dim) + 1j * rng.normal(size=dim)
start /= np.linalg.norm(start)


def H_of_t(t):
    return H0 + H1 * np.cos(3 * t)


def W_of_t(t, skew):
    return W_positive * (1 + 0.5 * np.sin(2 * t)) + 1j * skew * G


for skew in (0.0, 1.0):
    times_small = np.linspace(0, 1, 401)
    sol = solve_ivp(
        lambda t, y: -1j / hbar * ((H_of_t(t) - 1j * W_of_t(t, skew)) @ y),
        (0, 1), start, method="DOP853", t_eval=times_small,
        rtol=1e-11, atol=1e-13)
    assert sol.success
    w_small = np.array([np.vdot(y, W_of_t(t, skew) @ y)
                        for t, y in zip(times_small, sol.y.T)])
    lost_small = 1 - np.linalg.norm(sol.y[:, -1])**2
    predicted = 2 / hbar * simpson(w_small.real, x=times_small)
    assert abs(lost_small - predicted) < 1e-7
    if skew:   # a non-Hermitian W has a complex expectation value
        assert np.max(np.abs(w_small.imag)) > 1e-2

# uniform W gives a pure exponential; an indefinite W can create norm
W_uniform = 1.0
t_uniform = 0.5
state = expm(-1j * (H0 - 1j * W_uniform * np.eye(dim))
             * t_uniform / hbar) @ start
N_uniform = np.linalg.norm(state)**2
assert abs(N_uniform - np.exp(-2 * W_uniform * t_uniform / hbar)) < 1e-12
W_indefinite = np.diag([1.0, 1.0, 1.0, -1.0])
state = expm(-1j * (H0 - 1j * W_indefinite) * 0.02 / hbar) @ np.eye(dim)[3]
N_gain = np.linalg.norm(state)**2
assert N_gain > 1.01

# ---------- emitted electron in a box with an absorber ----------
length, dx = 16.0, 0.05
x_abs, W_max = 10.0, 1.0
energy, sigma, x_start = 5.0, 0.8, 6.0
dt, n_steps = 0.02, 750
n_grid = int(round(length / dx)) - 1
x = dx * np.arange(1, n_grid + 1)
k_box = np.pi * np.arange(1, n_grid + 1) / length
sines = np.sqrt(2 / length) * np.sin(np.outer(x, k_box))
kinetic = (sines * (hbar2_over_m * k_box**2 / 2)) @ sines.T * dx
W = W_max * (np.clip(x - x_abs, 0, None) / (length - x_abs))**2
k0 = np.sqrt(2 * energy / hbar2_over_m)
speed = hbar2_over_m * k0 / hbar
psi0 = np.exp(-(x - x_start)**2 / (4 * sigma**2) + 1j * k0 * x)
psi0 /= np.sqrt(dx * np.sum(np.abs(psi0)**2))
times = dt * np.arange(n_steps + 1)


def propagate(potential):
    H = kinetic + np.diag(potential)
    step = expm(-1j * (H - 1j * np.diag(W)) * dt / hbar)
    states = np.empty((n_steps + 1, n_grid), complex)
    states[0] = psi0
    for n in range(n_steps):
        states[n + 1] = step @ states[n]
    density = np.abs(states)**2
    return states, dx * density.sum(axis=1), dx * density @ W


def slope(f):
    """Fourth-order central difference, valid for times[2:-2]."""
    return (f[:-4] - 8 * f[1:-3] + 8 * f[3:-1] - f[4:]) / (12 * dt)


states, N, W_mean = propagate(np.zeros(n_grid))
rate = -2 * W_mean / hbar
error_rate = np.max(np.abs(slope(N) - rate[2:-2]))
assert error_rate < 1e-5
assert np.all(np.diff(N) < 1e-12)
lost_integral = -simpson(rate, x=times)
assert abs(1 - N[-1] - lost_integral) < 1e-6

half = 2 * int(round(np.argmin(np.abs(N - 0.5)) / 2))
slope_half = slope(N)[half - 2]
length_slope = slope(np.sqrt(N))[half - 2]
length_formula = -W_mean[half] / (hbar * np.sqrt(N[half]))
assert abs(length_slope - length_formula) < 1e-5
log_slope = slope(np.log(N))[half - 2]
log_formula = -2 * (W_mean[half] / N[half]) / hbar
assert abs(log_slope - log_formula) < 1e-4

# probability current through the front plane of the absorber
coeff = states @ sines * dx
front = coeff @ (np.sqrt(2 / length) * np.sin(k_box * x_abs))
front_der = coeff @ (np.sqrt(2 / length) * k_box * np.cos(k_box * x_abs))
current = hbar2_over_m / hbar * np.imag(front.conj() * front_der)
i_front = int(round(x_abs / dx)) - 1
rho = np.abs(states)**2
# trapezoid sum with its end-point correction at the front plane
inside = dx * (rho[:, i_front:].sum(axis=1) - 0.5 * rho[:, i_front])
inside += dx**2 / 12 * 2 * np.real(front.conj() * front_der)
through_half = simpson(current[:half + 1], x=times[:half + 1])
balance_half = 1 - N[half] + inside[half] - inside[0]
assert abs(through_half - balance_half) < 1e-5
through_end = simpson(current, x=times)
assert abs(through_end - (1 - N[-1] + inside[-1] - inside[0])) < 1e-5

# one coarse Crank-Nicolson step from the half-absorbed state
dt_cn = 0.2
generator = 1j * dt_cn / (2 * hbar) * (kinetic - 1j * np.diag(W))
one = np.eye(n_grid)
old = states[half]
new = np.linalg.solve(one + generator, (one - generator) @ old)
loss_cn = dx * (np.sum(np.abs(old)**2) - np.sum(np.abs(new)**2))
loss_mid = 2 * dt_cn / hbar * dx * np.sum(W * np.abs((old + new) / 2)**2)
loss_start = 2 * dt_cn / hbar * W_mean[half]
loss_true = N[half] - N[half + int(round(dt_cn / dt))]
assert abs(loss_cn - loss_mid) < 1e-11
assert abs(loss_cn - loss_start) > 1e-4


# stationary reflection from the absorber backed by the hard wall
def reflection(k):
    k = np.atleast_1d(k).astype(float)
    m = len(k)

    def rhs(pos, y):
        w = W_max * ((pos - x_abs) / (length - x_abs))**2
        return np.concatenate(
            [y[m:], (-2j * w / hbar2_over_m - k**2) * y[:m]])

    y0 = np.concatenate([np.zeros(m), np.ones(m)]).astype(complex)
    out = solve_ivp(rhs, (length, x_abs), y0, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert out.success
    f, df = out.y[:m, -1], out.y[m:, -1]
    return np.abs((f - df / (1j * k)) / (f + df / (1j * k)))**2


sigma_k = 1 / (2 * sigma)
k_list = k0 + sigma_k * np.linspace(-5, 5, 81)
weight = np.exp(-(k_list - k0)**2 / (2 * sigma_k**2))
R_packet = np.sum(weight * reflection(k_list)) / np.sum(weight)
assert abs(N[-1] / R_packet - 1) < 0.05
E_list = np.array([0.5, 1.25, 5.0, 20.0])
R_list = reflection(np.sqrt(2 * E_list / hbar2_over_m))

# ---------- effects left out of the example ----------
eps_si = 11.7                                  # rough silicon value
image = coulomb * (eps_si - 1) / (eps_si + 1) / 4
hole = coulomb * 2 / (eps_si + 1)
_, N_pull, W_pull = propagate(-(image + hole) / x)
assert np.max(np.abs(slope(N_pull) + 2 * W_pull[2:-2] / hbar)) < 1e-5
t_mean = np.sum(times * W_mean) / np.sum(W_mean)
t_pull = np.sum(times * W_pull) / np.sum(W_pull)
field = 1e-3                                   # MV/cm, rough
field_energy = field * 0.1 * x_abs             # 1 MV/cm = 0.1 V/nm
relativity = energy * const.e / (const.m_e * const.c**2)
beam = 1.0                                     # mA/cm^2, rough
patch = 100.0                                  # nm, side of a square
second_ion = (beam * 1e-3 / const.e) * (patch * 1e-7)**2 * times[-1] * 1e-15

print(f"hbar = {hbar:.6f} eV fs")
print(f"hbar^2/m = {hbar2_over_m:.6f} eV nm^2")
print(f"central kinetic energy = {energy:.2f} eV")
print(f"central wavenumber = {k0:.4f} 1/nm")
print(f"central speed = {speed:.4f} nm/fs")
print(f"density width sigma = {sigma:.2f} nm, start = {x_start:.1f} nm")
print(f"absorber from {x_abs:.1f} to {length:.1f} nm, top {W_max:.2f} eV")
print(f"grid step = {dx:.3f} nm, time step = {dt:.3f} fs")
print(f"uniform W = {W_uniform:.2f} eV: lifetime = "
      f"{hbar / (2 * W_uniform):.4f} fs")
print(f"uniform W: N after {t_uniform:.2f} fs = {N_uniform:.5f}")
print(f"indefinite W: N after 0.02 fs, from 1 = {N_gain:.5f}")
print(f"time near half absorption = {times[half]:.2f} fs")
print(f"N there = {N[half]:.6f}")
print(f"<psi|W|psi> there = {W_mean[half]:.6f} eV")
print(f"normalized mean of W there = {W_mean[half] / N[half]:.6f} eV")
print(f"-2<W>/hbar there = {rate[half]:.6f} 1/fs")
print(f"slope of N there = {slope_half:.6f} 1/fs")
print(f"slope of ln N there = {log_slope:.6f} 1/fs")
print(f"slope of sqrt(N) there = {length_slope:.6f} 1/fs")
print(f"largest rate mismatch in whole run = {error_rate:.1e} 1/fs")
print(f"lost norm there = {1 - N[half]:.6f}")
print(f"probability inside absorber there = {inside[half]:.6f}")
print(f"time-integrated current to there = {through_half:.6f}")
print(f"end of run = {times[-1]:.1f} fs")
print(f"lost norm at end = {1 - N[-1]:.6f}")
print(f"(2/hbar) time integral of <W> = {lost_integral:.6f}")
print(f"net time-integrated current at end = {through_end:.6f}")
print(f"surviving norm at end = {N[-1]:.3e}")
print(f"packet-averaged reflection = {R_packet:.3e}")
print(f"Crank-Nicolson step = {dt_cn:.2f} fs: loss = {loss_cn:.6f}")
print(f"  midpoint formula = {loss_mid:.6f}")
print(f"  start-point formula = {loss_start:.6f}")
print(f"  loss by matrix exponential = {loss_true:.6f}")
for e_value, r_value in zip(E_list, R_list):
    print(f"reflection at normal energy {e_value:.2f} eV = {r_value:.3e}")
print(f"silicon relative permittivity (rough) = {eps_si:.1f}")
print(f"image energy at start = {-image / x_start:.4f} eV")
print(f"left-behind charge energy at start = {-hole / x_start:.4f} eV")
print(f"mean absorption time, free = {t_mean:.4f} fs")
print(f"mean absorption time, with both pulls = {t_pull:.4f} fs")
print(f"wafer field (rough) = {field:.3f} MV/cm")
print(f"field energy over {x_abs:.0f} nm = {field_energy:.1e} eV")
print(f"kinetic energy / rest energy = {relativity:.1e}")
print(f"ion beam (rough) = {beam:.1f} mA/cm2, patch side {patch:.0f} nm")
print(f"expected further ions on patch during run = {second_ion:.1e}")
print("checks complete")
```

Printed output:

```
hbar = 0.658212 eV fs
hbar^2/m = 0.076200 eV nm^2
central kinetic energy = 5.00 eV
central wavenumber = 11.4558 1/nm
central speed = 1.3262 nm/fs
density width sigma = 0.80 nm, start = 6.0 nm
absorber from 10.0 to 16.0 nm, top 1.00 eV
grid step = 0.050 nm, time step = 0.020 fs
uniform W = 1.00 eV: lifetime = 0.3291 fs
uniform W: N after 0.50 fs = 0.21887
indefinite W: N after 0.02 fs, from 1 = 1.06257
time near half absorption = 5.44 fs
N there = 0.498296
<psi|W|psi> there = 0.117077 eV
normalized mean of W there = 0.234955 eV
-2<W>/hbar there = -0.355743 1/fs
slope of N there = -0.355743 1/fs
slope of ln N there = -0.713919 1/fs
slope of sqrt(N) there = -0.251978 1/fs
largest rate mismatch in whole run = 3.1e-09 1/fs
lost norm there = 0.501704
probability inside absorber there = 0.498141
time-integrated current to there = 0.999844
end of run = 15.0 fs
lost norm at end = 0.999883
(2/hbar) time integral of <W> = 0.999883
net time-integrated current at end = 0.999883
surviving norm at end = 1.174e-04
packet-averaged reflection = 1.173e-04
Crank-Nicolson step = 0.20 fs: loss = 0.044842
  midpoint formula = 0.044842
  start-point formula = 0.071149
  loss by matrix exponential = 0.070490
reflection at normal energy 0.50 eV = 2.779e-07
reflection at normal energy 1.25 eV = 1.278e-08
reflection at normal energy 5.00 eV = 1.071e-04
reflection at normal energy 20.00 eV = 1.024e-02
silicon relative permittivity (rough) = 11.7
image energy at start = -0.0505 eV
left-behind charge energy at start = -0.0378 eV
mean absorption time, free = 5.4626 fs
mean absorption time, with both pulls = 5.4770 fs
wafer field (rough) = 0.001 MV/cm
field energy over 10 nm = 1.0e-03 eV
kinetic energy / rest energy = 9.8e-06
ion beam (rough) = 1.0 mA/cm2, patch side 100 nm
expected further ions on patch during run = 9.4e-09
checks complete
```
